# The Gilat–Raubenheimer formula: a density of states from the cross-sections of a cube

The density of states of a crystal is the integral of a delta function over the Brillouin zone. If the zone is cut into small cubes and the energy is taken to be linear in each, a surface of constant energy becomes a plane inside each cube. The integral then reduces to the area of a plane section of a cube, which three elementary integrations give in closed form.

## 1. Definitions and premises

Let $\varepsilon_j(\mathbf q)$ be the energy of branch $j$ at wave vector $\mathbf q$. For phonons $\varepsilon=\hbar\omega$, with $\omega$ the angular frequency. For electrons $\varepsilon$ is a band energy, and states are counted per spin direction. The energy is periodic in the reciprocal lattice, so any primitive cell of that lattice can replace the Brillouin zone as the region of integration. Call its volume $\Omega$.

The number of states below the energy $E$ and the density of states, both per primitive cell of the crystal, are

$$
\begin{aligned}
N(E)&=\frac1\Omega\sum_j\int_\Omega\theta\big(E-\varepsilon_j(\mathbf q)\big)\,d^3q,\\
g(E)&=\frac{dN}{dE}=\frac1\Omega\sum_j\int_\Omega\delta\big(E-\varepsilon_j(\mathbf q)\big)\,d^3q .
\end{aligned}\tag{1}
$$

Here the step function $\theta(z)$ is 1 for $z>0$ and 0 otherwise. The derivation uses three premises.

1. **Tiling.** The primitive reciprocal cell is filled, without gaps or overlaps, by $n_{\rm c}$ equal cubes of half-side $b$. Hence $\Omega=8b^3n_{\rm c}$.
2. **Linear energy.** Each branch is differentiable at the centre $\mathbf q_0$ of each cube. Within that cube it is replaced by its tangent form, in which $\varepsilon_0$ and $\nabla\varepsilon$ are the values at the centre:
$$
\varepsilon_{\rm lin}=\varepsilon_0+\nabla\varepsilon\cdot\mathbf u,\qquad \mathbf u=\mathbf q-\mathbf q_0,\qquad -b\le u_i\le b .\tag{2}
$$
3. **General direction.** All three components of $\nabla\varepsilon$ along the cube edges are nonzero. Section 6 removes this premise.

By the first premise, the integrals in (1) are sums over cubes and branches. It is therefore enough to treat one branch in one cube.

## 2. From the delta function to an area

Define the magnitude of the gradient, its direction cosines and a reduced energy variable:

$$
G=|\nabla\varepsilon|,\qquad l_i=\frac1G\left|\frac{\partial\varepsilon}{\partial q_i}\right|,\qquad w=\frac{E-\varepsilon_0}{G}.\tag{3}
$$

The cosines satisfy $l_1^2+l_2^2+l_3^2=1$. Taking absolute values is allowed because the reflection $u_i\to-u_i$ maps the cube onto itself and preserves volume. If a component of the gradient is negative, reflecting that axis makes it positive and leaves the integrals unchanged. After these reflections $\varepsilon_{\rm lin}=\varepsilon_0+G\,\mathbf l\cdot\mathbf u$.

The condition $\varepsilon_{\rm lin}=E$ now reads $\mathbf l\cdot\mathbf u=w$. This is a plane with unit normal $\mathbf l$ at the signed distance $w$ from the centre, so $w$ has the dimension of a wave vector. The states below $E$ occupy the part of the cube with $\mathbf l\cdot\mathbf u<w$, whose volume is

$$
V(w)=\int_{-b}^{b}\!\int_{-b}^{b}\!\int_{-b}^{b}\theta(w-l_1u_1-l_2u_2-l_3u_3)\,du_1\,du_2\,du_3 .\tag{4}
$$

Let $S(w)$ be the area of the part of the plane that lies inside the cube. Rotate the coordinates so that one axis, $t$, points along $\mathbf l$. A rotation preserves volume, and integration over the other two coordinates at fixed $t$ gives $S(t)$. Therefore

$$
V(w)=\int_{-\infty}^{w}S(t)\,dt,\qquad S(w)=\frac{dV}{dw}.
$$

The cube adds $\Delta N=V/\Omega$ to the number of states. Since $dw/dE=1/G$, the chain rule gives its contribution to the density of states:

$$
\Delta g(E)=\frac{1}{\Omega}\,\frac{S(w)}{G}.\tag{5}
$$

In geometrical terms, the states between $E$ and $E+dE$ fill a slab of area $S$ and thickness $dE/G$.

## 3. Three integrations give the formula

Write $[z]_+=\max(0,z)$ and introduce the truncated powers

$$
T_0(z)=\theta(z),\qquad T_k(z)=\frac{[z]_+^k}{k!}\quad(k=1,2,3).
$$

Each $T_{k+1}$ is the integral of $T_k$ from $-\infty$ to $z$. For $z\le0$ both functions vanish, and for $z>0$ the statement is the power rule of integration.

For any $l>0$, the substitution $\zeta=z-lu$ then gives

$$
\begin{aligned}
\int_{-b}^{b}T_k(z-lu)\,du&=\frac1l\int_{z-bl}^{z+bl}T_k(\zeta)\,d\zeta\\
&=\frac1l\sum_{s=\pm1}s\,T_{k+1}(z+sbl).
\end{aligned}\tag{6}
$$

One integration across the cube thus raises the power by one, divides by the direction cosine, and takes the difference between two opposite faces. The result is again a sum of truncated powers, so the rule can be repeated.

Apply (6) to the $u_1$ integral in (4), with $k=0$ and $z=w-l_2u_2-l_3u_3$. The result is

$$
\frac1{l_1}\sum_{s_1}s_1\,T_1(w+s_1bl_1-l_2u_2-l_3u_3).
$$

Apply it to the $u_2$ integral of each of these two terms, with $k=1$:

$$
\frac1{l_1l_2}\sum_{s_1,s_2}s_1s_2\,T_2(w+s_1bl_1+s_2bl_2-l_3u_3).\tag{7}
$$

Apply it a third time, to the $u_3$ integral with $k=2$. With $\mathbf s=(s_1,s_2,s_3)$ and $T_3(z)=[z]_+^3/6$, the volume is

$$
V(w)=\frac1{6\,l_1l_2l_3}\sum_{s_i=\pm1}s_1s_2s_3\,[\,w+b\,\mathbf s\cdot\mathbf l\,]_+^3 .\tag{8}
$$

Differentiation with respect to $w$ turns each $T_3$ into $T_2$ and gives the **Gilat–Raubenheimer cross-section formula**:

$$
\boxed{S(w)=\frac1{2\,l_1l_2l_3}\sum_{s_i=\pm1}s_1s_2s_3\,[\,w+b\,\mathbf s\cdot\mathbf l\,]_+^2}\tag{9}
$$

It holds for every real $w$ when $l_1,l_2,l_3>0$. There are eight terms, one for each corner of the cube. The term labelled $\mathbf s$ switches on when the plane passes the corner $\mathbf u=-b\,\mathbf s$.

## 4. Properties of the section area

**Shape.** Between two successive corner crossings, the set of nonzero terms in (9) is fixed, so $S$ is a polynomial of degree at most two. The function $[z]_+^2$ and its first derivative are continuous at $z=0$. Hence $S$ is a piecewise quadratic with a continuous slope.

**Range.** For $w\le-b(l_1+l_2+l_3)$ every bracket vanishes. For $w\ge b(l_1+l_2+l_3)$ no argument is negative, so the brackets become ordinary squares and can be expanded. A monomial in the $s_i$ survives the sum with weight $s_1s_2s_3$ if it is odd in each of the three signs, and it cancels otherwise. A square contains no product of three signs, so everything cancels:

$$
S(w)=0\qquad\text{for}\quad |w|\ge b(l_1+l_2+l_3).\tag{10}
$$

**Total weight.** Apply the same expansion to (8) for $w\ge b(l_1+l_2+l_3)$. The third power contains the term $6b^3l_1l_2l_3\,s_1s_2s_3$, which survives and is counted eight times. Therefore

$$
\int_{-\infty}^{\infty}S(w)\,dw=\frac{48\,b^3l_1l_2l_3}{6\,l_1l_2l_3}=8b^3,\tag{11}
$$

which is the volume of the cube.

**Symmetry.** The inversion $\mathbf u\to-\mathbf u$ maps the cube onto itself and the plane at $w$ onto the plane at $-w$. Thus $S(-w)=S(w)$, and the contribution of the cube is centred on $\varepsilon_0$.

**Width.** The second moment of $S$ is the integral of $(\mathbf l\cdot\mathbf u)^2$ over the cube. The mixed products $u_iu_k$ with $i\ne k$ average to zero, and each $u_i^2$ averages to $b^2/3$. Since $\mathbf l$ is a unit vector,

$$
\frac1{8b^3}\int_{-\infty}^{\infty}w^2S(w)\,dw=\frac{b^2}{3}.\tag{12}
$$

The cube therefore spreads its states over energy with the standard deviation $Gb/\sqrt3$, whatever the direction of the gradient. The mesh and the local slope of the branch fix this width.

## 5. The formula interval by interval

Exchanging axes maps the cube onto itself, so we may order the cosines as $l_1\ge l_2\ge l_3>0$. Write $P=l_1l_2l_3$ and take $w\ge0$. By the symmetry of $S$, we may replace $w$ by $-w$ on the right of (9):

$$
S(w)=\frac1{2P}\sum_{s_i=\pm1}s_1s_2s_3\,[\,b\,\mathbf s\cdot\mathbf l-w\,]_+^2 .
$$

In this form the corner $b\,\mathbf s$ contributes when its height $b\,\mathbf s\cdot\mathbf l$ exceeds $w$. The eight heights come in pairs of opposite sign. The four that are not negative are, in ascending order,

$$
\begin{aligned}
w_1&=b\,|l_1-l_2-l_3|, & w_2&=b\,(l_1-l_2+l_3),\\
w_3&=b\,(l_1+l_2-l_3), & w_4&=b\,(l_1+l_2+l_3).
\end{aligned}\tag{13}
$$

The heights $w_4$, $w_3$ and $w_2$ belong to the corners $(+,+,+)$, $(+,+,-)$ and $(+,-,+)$, whose terms have the signs $+$, $-$ and $-$. The height $w_1$ belongs to $(+,-,-)$, with sign $+$, if $l_1\ge l_2+l_3$. Otherwise it belongs to $(-,+,+)$, with sign $-$.

Now lower the plane from $w_4$ to zero and add one corner at a time.

**One corner.** The sum consists of the single term $(w_4-w)^2$.

**Two corners.** The difference of two squares factorises:

$$
(w_4-w)^2-(w_3-w)^2=4bl_3\,\big(b(l_1+l_2)-w\big).
$$

The factor $l_3$ cancels against the one in $P$, and the area is linear in $w$.

**Three corners.** The term $(w_2-w)^2$ is subtracted from the previous sum.

**Four corners, with $l_1\ge l_2+l_3$.** The four arguments are $bl_1-w\pm bl_2\pm bl_3$, and their squares carry the weight $s_2s_3$. The part that survives is the cross term, which adds up to $8b^2l_2l_3$. The area is constant.

**Four corners, with $l_1<l_2+l_3$.** The signs are $+,-,-,-$, so the terms in $w^2$ give $-2w^2$. The terms linear in $w$ cancel, because here $w_4=w_1+w_2+w_3$. The constant terms give $4b^2Q-2b^2$, where $Q=l_1l_2+l_2l_3+l_3l_1$.

The section is a polygon with one vertex on each cube edge that the plane cuts. If $m$ corners lie beyond the plane and $k$ edges join them to one another, the plane cuts $3m-2k$ edges. In the five cases above this count is 3, 4, 5, 4 and 6.

| Interval | Polygon | $S(w)$ |
|---|---|---|
| $w_3\le w\le w_4$ | triangle | $\dfrac{(w_4-w)^2}{2P}$ |
| $w_2\le w\le w_3$ | quadrilateral | $\dfrac{2b\,(bl_1+bl_2-w)}{l_1l_2}$ |
| $w_1\le w\le w_2$ | pentagon | $\dfrac{2b\,(bl_1+bl_2-w)}{l_1l_2}-\dfrac{(w_2-w)^2}{2P}$ |
| $0\le w\le w_1$, with $l_1\ge l_2+l_3$ | parallelogram | $\dfrac{4b^2}{l_1}$ |
| $0\le w\le w_1$, with $l_1<l_2+l_3$ | hexagon | $\dfrac{b^2(2Q-1)-w^2}{P}$ |

For negative $w$, use the table with $|w|$. As a check, take the gradient along a body diagonal, so that each $l_i=1/\sqrt3$ and $Q=1$. The last row gives $S(0)=3\sqrt3\,b^2$, the area of the regular hexagon of side $\sqrt2\,b$ that joins six edge midpoints.

## 6. Gradients with vanishing components

Formula (9) divides by each cosine, so a vanishing cosine needs a separate step.

**One component vanishes.** If $l_3=0$, expression (7) does not depend on $u_3$, and the last integration multiplies it by $2b$. Differentiation then gives

$$
S(w)=\frac{2b}{l_1l_2}\sum_{s_1,s_2=\pm1}s_1s_2\,[\,w+b(s_1l_1+s_2l_2)\,]_+ .\tag{14}
$$

This function equals $4b^2/l_1$ for $|w|\le b(l_1-l_2)$ and falls linearly to zero at $|w|=b(l_1+l_2)$.

The table of Section 5 approaches (14) continuously. Its triangle and pentagon intervals are at most $2bl_3$ wide, so the two terms divided by $2P$ are at most $2b^2l_3/(l_1l_2)$. They tend to zero as $l_3\to0$ at fixed $l_2>0$.

**Two components vanish.** If $l_2=l_3=0$, then $l_1=1$ and the plane is parallel to a face. The area is $4b^2$ for $|w|<b$ and zero for $|w|>b$.

**The whole gradient vanishes.** If $G=0$, the linear energy equals $\varepsilon_0$ throughout the cube and $w$ is undefined. Equation (1) then gives $\Delta g=\delta(E-\varepsilon_0)/n_{\rm c}$ directly.

## 7. Summing over the zone

Label the cubes by $c$. When no gradient vanishes, adding (5) over cubes and branches gives

$$
g_{\rm lin}(E)=\frac1\Omega\sum_j\sum_c\frac{1}{G_{jc}}\,S_{jc}\!\left(\frac{E-\varepsilon_{0,jc}}{G_{jc}}\right).\tag{15}
$$

Each term requires one energy and one gradient. By (11) and $dE=G\,dw$, each term integrates over energy to $8b^3/\Omega=1/n_{\rm c}$. The integral of $g_{\rm lin}$ therefore equals the number of branches on any mesh that satisfies the tiling premise.

For an energy bin from $E_a$ to $E_b$, let $w_a$ and $w_b$ be the corresponding values of $w$. The fraction of a cube's weight that falls in the bin follows from (8):

$$
f=\frac{V(w_b)-V(w_a)}{8b^3}.\tag{16}
$$

The error of the linear premise can be bounded under one further condition. Suppose that the branch is twice continuously differentiable throughout the cube, and that the eigenvalues of its matrix of second derivatives nowhere exceed $H$ in magnitude. Since $|\mathbf u|^2\le3b^2$, Taylor's theorem gives

$$
|\varepsilon-\varepsilon_{\rm lin}|\le\tfrac12H|\mathbf u|^2\le\tfrac32Hb^2\equiv\eta .
$$

A point with $\varepsilon_{\rm lin}<E-\eta$ then has $\varepsilon<E$, and a point with $\varepsilon<E$ has $\varepsilon_{\rm lin}<E+\eta$. Comparing the volumes of these three regions gives

$$
\Delta N_{\rm lin}(E-\eta)\le\Delta N(E)\le\Delta N_{\rm lin}(E+\eta).\tag{17}
$$

Here $\Delta N$ is the count for the curved branch and $\Delta N_{\rm lin}=V/\Omega$ is the count for its tangent form. The first is bracketed by the second, shifted in energy by an amount proportional to $b^2$.

## 8. Illustration: phonons of a model bcc contact metal

### The lattice model

Take a body-centred cubic lattice with one atom per primitive cell, and give each atom the mass of tungsten, $M$ = 183.84 amu. Assume a cubic lattice constant $a$ = 0.32 nm. Assume also unstressed central springs of stiffness $K_1$ = 60 N/m to the eight nearest neighbours, at $\tfrac a2(\pm1,\pm1,\pm1)$, and $K_2$ = 40 N/m to the six second neighbours, at distance $a$ along the axes. All results below belong to this model.

A spring along the unit vector $\hat{\mathbf R}$ exerts a force proportional to the relative displacement along $\hat{\mathbf R}$. Insert a plane wave with unit polarisation vector $\mathbf e$ into Newton's equation. The neighbours at $\pm\mathbf R$ combine to give a cosine:

$$
M\omega^2\,\mathbf e=\sum_{\mathbf R}K_{\mathbf R}\,(1-\cos\mathbf q\cdot\mathbf R)\,\hat{\mathbf R}\,(\hat{\mathbf R}\cdot\mathbf e)\equiv K_1A\,\mathbf e .
$$

Put $x_i=q_ia/2$. Summing over the two neighbour shells with the addition theorem for the cosine gives the dimensionless symmetric matrix $A$:

$$
\begin{aligned}
A_{11}&=\tfrac83\,(1-\cos x_1\cos x_2\cos x_3)+4\,\frac{K_2}{K_1}\sin^2x_1,\\
A_{12}&=\tfrac83\,\sin x_1\sin x_2\cos x_3 .
\end{aligned}\tag{18}
$$

The other entries follow by permuting the indexes. An eigenvalue $\lambda$ of $A$ gives the phonon energy $\varepsilon=E_{\rm s}\sqrt\lambda$, where $E_{\rm s}=\hbar\sqrt{K_1/M}$ = 9.23 meV.

For a nondegenerate eigenvalue, the Hellmann–Feynman theorem gives $\partial\lambda/\partial x_i=\mathbf e^{\mathsf T}(\partial A/\partial x_i)\,\mathbf e$. By the chain rule,

$$
\frac{\partial\varepsilon}{\partial q_i}=\frac{aE_{\rm s}}{4\sqrt\lambda}\,\operatorname{tr}\!\left(\mathbf e\,\mathbf e^{\mathsf T}\frac{\partial A}{\partial x_i}\right).\tag{19}
$$

For the highest of three eigenvalues $\lambda_1\le\lambda_2<\lambda_3$, the projector is

$$
\mathbf e\,\mathbf e^{\mathsf T}=\frac{(A-\lambda_1)(A-\lambda_2)}{(\lambda_3-\lambda_1)(\lambda_3-\lambda_2)},
$$

because this matrix annihilates the two lower eigenvectors and leaves the third unchanged. One diagonalisation at the cube centre thus supplies both the energy and the gradient.

### The mesh

The reciprocal lattice consists of the vectors $2\pi/a$ times an integer triple with an even sum. Divide reciprocal space into blocks of side $2\pi/a$, coloured like a three-dimensional checkerboard. Lattice translations connect all blocks of one colour, so two adjacent blocks form a primitive cell, of volume $\Omega=16\pi^3/a^3$.

Divide each block edge into $n$ = 20 parts. This gives $n_{\rm c}=2n^3$ = 16000 cubes of half-side $b=\pi/(na)$ = 0.491 nm⁻¹. Their centres lie at $q_i=(2m_i+1)b$ with integer $m_i$.

### One cube and one branch

Choose the cube with $(m_1,m_2,m_3)$ = (6, 3, 1). The eigenvalues of (18) at its centre are 1.47, 1.64 and 4.24. The highest is nondegenerate, and its branch has $\varepsilon_0$ = 18.99 meV.

Equation (19) gives three positive gradient components, with magnitude $G$ = 1.85 meV nm. This corresponds to a group velocity $G/\hbar$ of 2.82 km/s. The direction cosines are $l_1$ = 0.816, $l_2$ = 0.558 and $l_3$ = 0.152.

Since $l_1>l_2+l_3$, the central section is a parallelogram. The break points (13), in units of $b$, are 0.106, 0.411, 1.22 and 1.53. Equations (9) and (5) give the following values, one in each interval, with $\Delta g$ counted per atom.

| $w/b$ | Polygon | $E$ (meV) | $S$ (nm⁻²) | $\Delta g$ (meV⁻¹) |
|---|---|---|---|---|
| 0 | parallelogram | 18.99 | 1.18 | 4.21 × 10⁻⁵ |
| 0.25 | pentagon | 19.22 | 1.15 | 4.08 × 10⁻⁵ |
| 0.8 | quadrilateral | 19.72 | 0.608 | 2.17 × 10⁻⁵ |
| 1.4 | triangle | 20.27 | 0.0276 | 9.84 × 10⁻⁷ |

By (10), the contribution extends from 17.61 to 20.38 meV. By (12), its standard deviation is 0.525 meV.

To test the linear premise, diagonalise (18) at the corner $\mathbf u=(b,b,b)$. There $\varepsilon-\varepsilon_{\rm lin}$ = −0.0701 meV. Halfway to that corner the difference is −0.0168 meV. The ratio of the two is 4.17, close to the factor 4 that a purely quadratic remainder gives.

Finally, take a bin of width 1 meV centred on $\varepsilon_0$. Sampling the branch at the cube centre would put the cube's whole weight, $1/n_{\rm c}$ = 6.25 × 10⁻⁵ states per atom, into this bin. Equation (16) assigns 62.3 % of that weight to the bin, and the symmetry of $S$ places 18.9 % on each side of it.